# Growth Enhancement in Windows Fed by Adatoms from Mask Stripes

Suppose a growth rate is calibrated on a bare wafer and then used for a wafer covered with mask stripes. The crystal in the open windows can come out too thick, because atoms that land on the mask wander into the windows. Assuming that every such atom arrives overshoots in the other direction: for 800 nm stripes between 200 nm windows it predicts five times the calibrated rate, while in the example below the factor is about 3.2. The difference is the part of the mask supply that desorbs on the way.

Take long parallel mask stripes of width $m$ alternating with crystal windows of width $w$, with everything uniform along the stripes. A flux $F$ of group-III atoms, in atoms per area and time, lands equally on mask and window and sticks at first on both. The group-V element is in excess, so that the group-III atoms set the growth rate. On the mask an adatom hops about until it either desorbs or reaches a window. No crystal nucleates on the mask, and desorbed atoms do not come back.

Let the adatoms on the mask hop on a square lattice of spacing $a$ with total hop rate $\Gamma$, a quarter of it in each direction, and let $\tau$ be the mean time to desorption. Hops along the stripe do not change the distance to the edges. If $n_i$ is the adatom density in row $i$ across the stripe, then

$$\frac{dn_i}{dt}=\frac{\Gamma}{4}\,(n_{i+1}+n_{i-1}-2n_i)-\frac{n_i}{\tau}+F .$$

When $n$ varies slowly from row to row, the bracket is $a^2\,d^2n/dx^2$. The hopping term is therefore $D\,n''$ with $D=a^2\Gamma/4$, and in steady state

$$D\,n''-\frac{n}{\tau}+F=0 .$$

The diffusion length is defined here as $z=\sqrt{D\tau}$, without the factors of 2 found in some other definitions. If hopping and desorption have the same attempt rate $\nu$ and activation energies $E_d$ and $E_a$, then $\Gamma=\nu e^{-E_d/kT}$ and $1/\tau=\nu e^{-E_a/kT}$. The attempt rate cancels in the product $D\tau$:

$$z=\frac{a}{2}\exp\!\left(\frac{E_a-E_d}{2kT}\right).$$

Since $E_a>E_d$, heating shortens $z$: the adatoms move faster, but their lifetime falls by more.

Put $x=0$ at the middle of a stripe, so that its edges are at $x=\pm m/2$. Assume for now that the window takes up every adatom that touches it, which makes the edges perfect sinks, $n(\pm m/2)=0$. Dividing the balance by $D$ and using $1/(D\tau)=1/z^2$ gives $n''-n/z^2=-F/D$. A constant particular solution is $n=F\tau$, the density on an endless mask. The homogeneous solutions are $\cosh(x/z)$ and $\sinh(x/z)$, and the symmetry between the two edges removes the second. The edge condition fixes the remaining constant:

$$n(x)=F\tau\left[1-\frac{\cosh(x/z)}{\cosh h}\right],\qquad h=\frac{m}{2z}.$$

The diffusion current in the $+x$ direction is $-Dn'$. At the right-hand edge this points out of the mask, and its value per unit length of edge is

$$J=-D\,n'(m/2)=\frac{DF\tau}{z}\,\frac{\sinh h}{\cosh h}=Fz\tanh h ,$$

where $D\tau=z^2$ was used in the last step. The left-hand edge delivers the same amount by symmetry.

Each window has a mask on both sides and receives $J$ through each of its two edges. It also catches $Fw$ directly, per unit length of stripe. If all these atoms are built in, the mean incorporation rate per area is $F+2J/w$. An unmasked film under the same flux incorporates $F$, so the ratio is

$$\boxed{E=1+\frac{2z}{w}\tanh\!\left(\frac{m}{2z}\right)}$$

This is a mean over the window and says nothing about how the extra material is spread inside it. If the two neighbouring masks have different widths $m_1$ and $m_2$, each still bounded by windows on both sides, each edge contributes its own current and $E=1+(z/w)[\tanh(m_1/2z)+\tanh(m_2/2z)]$.

The same result follows from the fate of a single atom. Let $p_i$ be the probability that an adatom in row $i$ reaches an edge before it desorbs. Its next event across the stripe is a hop to either side or a desorption, with rates $\Gamma/4$, $\Gamma/4$ and $1/\tau$, so

$$\left(\frac{\Gamma}{2}+\frac1\tau\right)p_i=\frac{\Gamma}{4}(p_{i+1}+p_{i-1}).$$

For slow variation this becomes $z^2p''=p$ with $p=1$ at the edges, hence $p=\cosh(x/z)/\cosh h$. The atoms captured per unit length of stripe are

$$F\int_{-m/2}^{m/2}p\,dx=\frac{F}{\cosh h}\,2z\sinh h=2Fz\tanh h=2J .$$

Dividing by the total supply $Fm$ gives the captured fraction $f=\tanh h/h$, and the result can be written $E=1+(m/w)f$. The rest desorbs. This agrees with the density found before, since $n/\tau=F(1-p)$ integrates to $Fm-2J$. The row equations were also solved as they stand, without the slow-variation step, for seven mask widths from 40 to 3200 nm with the hop rates of the example below. The resulting $E$ agreed with the formula to within one part in $10^5$.

For a narrow mask, $h\ll1$, the expansion $\tanh h\approx h-h^3/3$ gives

$$E\approx1+\frac mw\left(1-\frac{m^2}{12z^2}\right).$$

Nearly every atom reaches a window, and the lost fraction is $h^2/3=m^2/12z^2$ at leading order. For a wide mask, $h\gg1$, $\tanh h\approx1-2e^{-m/z}$ and $E\to1+2z/w$. Each edge then draws on a strip of effective width $z$, and what lands deep inside the stripe is lost. Because $\tanh h$ is smaller than both $h$ and 1, the excess $E-1$ lies below both $m/w$ and $2z/w$ for every mask width.

What happens when the pattern is scaled depends on what is held fixed. At fixed $w$, a wider mask raises $E$ towards its ceiling. At fixed ratio $m/w$, a coarser pattern lowers $E$, because $f$ decreases with $h$. Equal open area therefore does not mean equal growth rate.

For a worked example, consider GaAs grown by molecular beam epitaxy through a silicon dioxide mask at 900 K, where $kT=0.07756$ eV. The widths are $m=800$ nm and $w=200$ nm. The mask parameters are $a=0.4$ nm, $\nu=10^{13}$ s$^{-1}$, $E_a=1.60$ eV and $E_d=0.50$ eV. These are round values chosen to put $z$ at a few hundred nanometres, not measured ones. They give

$$z=0.2\ \text{nm}\times\exp\!\left(\frac{1.10}{2\times0.07756}\right)\approx240\ \text{nm},$$

with $\tau\approx9.1\times10^{-5}$ s and $D\approx6.3\times10^{8}$ nm$^2$/s. Then $h=800/(2\times240.4)=1.664$ and $\tanh h=0.931$, so that

$$E=1+\frac{2\times240.4}{200}\times0.931\approx3.24 .$$

The captured fraction is $0.931/1.664=0.56$, so 44 % of the atoms that land on the mask are lost. A planar rate of 0.1 nm/s becomes 0.324 nm/s in the windows, or 1.17 µm/h.

The stripe is already close to its ceiling of $1+2z/w=3.40$. Doubling it to 1600 nm at the same window width raises $E$ only to 3.398. In general 90 % of the largest excess is reached where $\tanh h=0.9$, that is at $m=2z\,\text{artanh}\,0.9\approx2.9z$, here 708 nm. At the other end, a 100 nm mask gives 1.493, against 1.5 if nothing desorbed.

The second kind of scaling can be read from the same numbers. A 400 nm mask beside a 200 nm window gives an excess of 1.638. Beside a 100 nm window the excess is twice that, so $E\approx4.28$. This pattern has the same ratio $m/w=4$ as the example at half the size, and it grows faster than the 3.24 found there.

The steady state has to be justified, since a beam is switched on and off. A departure from the steady density that vanishes at both edges can be built from sine waves that fit into the stripe. The slowest has the form $\cos(\pi x/m)$, and inserting it into the time-dependent balance without $F$ gives the decay rate

$$\frac1\tau+\frac{\pi^2D}{m^2}.$$

In the example this corresponds to a time of $4.8\times10^{-5}$ s. One layer of GaAs, half a cubic cell of 0.565 nm, takes 2.8 s at the planar rate and 0.87 s in the window. The adatoms on the mask therefore follow the beam at once on the scale of growth.

The assumption that carries most of the derivation is the perfect sink. A real window holds adatoms of its own, which can step back onto the mask, and a barrier at the edge can hold atoms up. Let window adatoms diffuse with coefficient $D_w$, be incorporated at rate $1/\tau_i$ and desorb at rate $1/\tau_d$. Define $\varepsilon=\tau_i/\tau_d$. The total lifetime $\tau_w$ obeys $1/\tau_w=1/\tau_i+1/\tau_d$, hence $\tau_w=\tau_i/(1+\varepsilon)$, and the window diffusion length is $L=\sqrt{D_w\tau_w}$. With $y$ measured from the window's centre,

$$D_w n_w''-\frac{n_w}{\tau_w}+F=0,\qquad n_w=F\tau_w+B\cosh(y/L).$$

The current entering at $y=w/2$ is $J=D_wn_w'(w/2)=(D_wB/L)\sinh(w/2L)$. Solving for $B$ gives the density at the window's edge,

$$n_{w,e}=F\tau_w+\frac{JL}{D_w}\coth\frac{w}{2L}.$$

On the mask the solution is still $n=F\tau-A\cosh(x/z)$, but $A$ is now open. The outward current is $J=(DA/z)\sinh h$, so with $s=\tanh h$ the edge density is $n_e=F\tau-Jz/(Ds)$.

The two edge densities are linked by the exchange across the edge,

$$J=\frac{D}{\ell}\,(n_e-\kappa\,n_{w,e}).$$

The constant $\kappa$ follows from equilibrium. If mask and window are both in equilibrium with one vapour, each desorbs what it receives, so $n/\tau=n_w/\tau_d$, and no net current may cross the edge. This requires $\kappa=\tau/\tau_d$. The length $\ell$ measures the edge barrier. The last mask row holds $na$ atoms per unit length, and each crosses at rate $(\Gamma/4)e^{-E_b/kT}$. Equating $na(\Gamma/4)e^{-E_b/kT}$ to $nD/\ell$ gives $\ell=a\,e^{E_b/kT}$. This holds to within a length of order $a$, which depends on where the edge is placed relative to the last row; with no barrier the edge is a perfect sink to that accuracy.

Inserting both edge densities and dividing by $\tau$, with $D\tau=z^2$, yields

$$\frac{J\ell}{z^2}=F-\frac{J}{zs}-\frac{1}{\tau_d}\left[F\tau_w+\frac{JL}{D_w}\coth\frac{w}{2L}\right].$$

Here $\tau_w/\tau_d=\varepsilon/(1+\varepsilon)$. From $D_w=L^2/\tau_w$ it also follows that $L/(D_w\tau_d)=\varepsilon/[(1+\varepsilon)L]$. Collecting the terms in $J$ gives

$$J=\frac{F}{1+\varepsilon}\left[\frac{1}{zs}+\frac{\ell}{z^2}+\frac{\varepsilon}{(1+\varepsilon)L}\coth\frac{w}{2L}\right]^{-1}.$$

The three terms in the bracket act as resistances in series: the mask, the edge and the filling of the window. Of the net supply to the window, which is the direct flux plus the two edge currents, the fraction $1/(1+\varepsilon)$ is incorporated, and the same fraction applies to a planar film. It cancels in the ratio, so $E=1+2J/(Fw)$ still holds with the reduced $J$. For $\varepsilon\to0$ at fixed $L$ and $\ell\to0$, the current returns to $Fzs$.

With a window desorption energy of 2.50 eV, $\tau_d$ is about 10 s. An incorporation time of 0.01 s then gives $\varepsilon=10^{-3}$. Taking $L=300$ nm, $E$ drops from 3.237 to 3.230, which does not matter. These times are assumed, however: at the same $L$ and $\tau_d$, an incorporation time of 0.1 s gives $E\approx3.17$, and 1 s gives $E\approx2.68$. An edge barrier lowers $E$ as well. In the limit $\varepsilon\to0$ the excess is divided by $1+s\ell/z$. A barrier of 0.2 eV gives $\ell=5.3$ nm and $E=3.19$, while 0.4 eV gives $\ell=69.5$ nm and $E=2.76$.

Evaporation of the crystal itself can be added without new work. Let incorporation be $(n_w-n_{eq})/\tau_i$, where $n_{eq}$ is the window density in equilibrium with the crystal, and let $R=n_{eq}/\tau_d$ be the corresponding evaporation flux. Subtract $n_{eq}$ from the window density and $R\tau$ from the mask density. Both balances keep their form with $F$ replaced by $F-R$. The edge condition is unchanged because $R\tau=\kappa n_{eq}$. For $F>R$ every growth rate is multiplied by the same factor $1-R/F$, and $E$ stays the same, provided that the planar film used for comparison is grown at the same temperature and flux. This also requires that desorption, the reverse of adsorption, is the only loss on the mask. If adatoms are lost irreversibly as well, for instance by reacting with the oxide, the lifetime on the mask is shorter than the $\tau$ in $\kappa$. Then $E$ falls as $R$ grows and can drop below 1, so that the mask drains the window. With the lifetime halved, $\tau_i=0.1$ s and $L=300$ nm, this happens near $R/F=0.5$.

The window solution also shows where the extra material goes: the excess growth varies as $\cosh(y/L)$. Its ratio between edge and centre is $\cosh(w/2L)$, which is 1.06 for $L=300$ nm. For $L=50$ nm it would be 3.8, and the crystal would grow ridges along the mask edges even though, for $\varepsilon\to0$, the mean rate is unchanged.

How does this stand beside real selective-area growth of GaAs? The temperature, the widths and the planar rate are of a reasonable size for molecular beam epitaxy, but the energies on the oxide are the weak point. Changing $E_a$ by $-0.1$ or $+0.1$ eV moves $z$ to 126 or 458 nm and $E$ to 2.26 or 4.22. The formula is therefore better used with $z$ fitted to growth rates measured for several mask widths than with $z$ computed from assumed energies. Some of the masks must be wider than $z$, because the rate beside much narrower ones hardly depends on it. The fitted value is an effective length: an edge barrier makes it shorter than $\sqrt{D\tau}$, most strongly for narrow masks, so that no single length then fits all widths exactly. A change of 10 K in temperature has a milder effect than these shifts: at 890 K $E$ is 3.37, and at 910 K it is 3.11. The cooler mask feeds the window better, but it also holds more adatoms, which works against a clean mask.

Whether the mask stays clean is not settled by the adatoms being sparse. At mid-stripe their density is $1.3\times10^{-4}$ nm$^{-2}$, yet a square of side $z$, roughly the region an adatom explores in its lifetime, contains about seven of them. Encounters must be expected, and selectivity depends on the pairs falling apart again. In equilibrium at low density, each adatom has four neighbouring sites, each occupied with probability $na^2e^{E_p/kT}$, where $E_p$ is the pair binding energy. The ratio of atoms in pairs to single atoms is then $4na^2e^{E_p/kT}$, and it reaches 0.1 at $E_p\approx0.55$ eV. Larger clusters set a stricter limit. If every pair of neighbours is bound by $E_p$, an atom leaving a kink in the edge of a large island breaks two bonds, and the island is in equilibrium with single adatoms at $na^2\approx e^{-2E_p/kT}$. The mid-stripe density exceeds this value once $E_p>(kT/2)\ln[1/(na^2)]\approx0.42$ eV. Beyond that, a large enough island at mid-stripe can grow even while pairs are still rare, until its edges lose as many adatoms towards the windows as they gain. Real gallium lies beyond this threshold. Liquid gallium at 900 K has a vapour pressure near $1.6\times10^{-5}$ Pa, an evaporation flux of about 0.17 nm$^{-2}$ s$^{-1}$, while the mid-stripe desorption flux $n/\tau$ is 1.4 nm$^{-2}$ s$^{-1}$. The middle of the stripe is thus supersaturated about eightfold with respect to droplets, equivalent to $E_p\approx0.5$ eV, and it stays clean only if droplets are slow to nucleate. Nuclei containing arsenic are not covered by this estimate either, so a clean mask has to be confirmed by inspection.

The vapour sets another boundary. At 900 K and $10^{-5}$ Torr, a molecule of 0.5 nm diameter travels about 8 m between collisions, farther than the size of an ordinary growth chamber, so desorbed atoms do not return through the gas. At 50 Torr, a pressure suited to a vapour-phase reactor, the same estimate for like molecules gives 1.7 µm, and a heavy gallium species in hydrogen carrier gas collides more often, after roughly 0.5 to 0.7 µm. Material leaving the mask is then scattered close to the surface and can reach a window through the gas. The supply is no longer limited to a strip of width $z$, and a length fitted with the formula above would not be a surface diffusion length.

Two further conditions follow from the enhanced rate itself. The window consumes 3.2 times as much gallium per area as a planar film. If the arsenic arriving there is not enhanced, the local ratio of arsenic to gallium falls by the same factor, and an arsenic flux that suffices on a bare wafer may leave the window short. The geometry also changes with time: an opening 20 nm deep is filled in $20/0.324\approx62$ s. After that the crystal stands above the mask, its sidewalls collect atoms too, and $w$ is no longer the only width that receives them. Before that, atoms from the mask also have to descend its side wall. If the wall receives no flux of its own and the atoms diffuse on it as on the top, a wall much shorter than $z$ acts like an edge length $\ell$ equal to the remaining depth. At 20 nm this lowers $E$ to about 3.1. The effect fades as the opening fills, and it lengthens the filling by about 2 s. The formula is thus a good estimate for a thin mask until the opening is full; a thicker structure needs the growth of its facets as well. The numerical output lists the parameters and the main results, with $E$ for all seven mask widths.

## Values computed for the example and the checks

```
temperature = 900 K, kT = 0.07756 eV
mask width m = 800 nm, window width w = 200 nm
hop length = 0.4 nm, attempt rate = 1e+13 1/s
mask desorption energy = 1.60 eV
mask diffusion energy = 0.50 eV
desorption time tau = 9.112e-05 s
mask diffusion coefficient D = 6.341e+08 nm^2/s
diffusion length z = 240.4 nm
planar growth rate = 0.1 nm/s
GaAs cell edge = 0.565 nm, Ga flux F = 2.218 /(nm^2 s)
m/2z = 1.6640, tanh(m/2z) = 0.9308
flux out of one edge J = 496.2 /(nm s)
captured fraction of mask atoms = 0.5593
enhancement E, formula = 3.2373
enhancement E, hopping lattice = 3.2373
window growth rate = 0.3237 nm/s = 1.165 um/h
no-desorption limit 1+m/w = 5.000
wide-mask limit 1+2z/w = 3.404
m = 40 nm: E formula 1.1995, lattice 1.1995
m = 100 nm: E formula 1.4929, lattice 1.4929
m = 200 nm: E formula 1.9460, lattice 1.9460
m = 400 nm: E formula 2.6383, lattice 2.6383
m = 800 nm: E formula 3.2373, lattice 3.2373
m = 1600 nm: E formula 3.3976, lattice 3.3976
m = 3200 nm: E formula 3.4038, lattice 3.4038
m for 90 % of the largest excess = 708 nm
slowest relaxation time on mask = 4.818e-05 s
time to grow one planar GaAs layer = 2.82 s
-- neglected effects --
window desorption energy = 2.50 eV
window desorption time = 9.99 s
window incorporation time = 0.01 s, eps = 1.00e-03
window D = 9.0e+06 nm^2/s, L = 299.8 nm
E with slow incorporation = 3.2299
edge barrier 0.2 eV: ell = 5.3 nm, E = 3.193
edge barrier 0.4 eV: ell = 69.5 nm, E = 2.763
excess growth, edge/centre = 1.056
same with L = 50 nm: 3.76
T = 890 K: z = 260.3 nm, E = 3.373
T = 910 K: z = 222.4 nm, E = 3.105
desorption energy -0.1 eV: z = 126 nm, E = 2.257
desorption energy +0.1 eV: z = 458 nm, E = 4.220
highest adatom density on mask = 1.28e-04 /nm^2
adatoms in a square of side z = 7.4
pair binding for pairs/singles 0.1 = 0.551 eV
molecule diameter for free path = 0.5 nm
free path at 1e-05 Torr = 8.4 m
free path at 50 Torr = 1.68 um
time to fill a 20 nm deep opening = 62 s
```
